# Two spin currents that exchange momentum: a model with four pockets

**Student:** The two-current formula has three resistivities in it: $r_\uparrow$, $r_\downarrow$ and a mixing term $r_{\uparrow\downarrow}$. I can fit three numbers to anything. Where do they come from?

**Lecturer:** From a model small enough to solve by hand. Take a ferromagnetic metal line on a chip, with a uniform current along $x$. Each spin, $\uparrow$ or $\downarrow$, has two pockets of electrons at the Fermi level: one moves with velocity $+v$, the other with $-v$. That makes four pockets, each with the same density of states $D$ per volume and energy.

**Student:** And the scattering?

**Lecturer:** Three kinds, each with the same rate in both directions between two pockets:

- $w_\sigma$ reverses the velocity and keeps the spin $\sigma$;
- $f$ flips the spin and keeps the velocity, a forward flip;
- $b$ flips the spin and reverses the velocity, a backward flip.

The rates are premises of the model. Whatever takes up the spin in a flip is assumed to stay in equilibrium.

**Student:** One state per spin would be smaller still.

**Lecturer:** With a single velocity $+v$ per spin, no scattering event could reverse the motion, so there would be no resistance. With two velocities for each spin, each channel can have backscattering of its own as well as exchange with the other.

## From four pockets to two currents

**Lecturer:** Let $n_{\sigma\pm}$ be the excess electron density in a pocket, and let $e>0$, so that an electron has charge $-e$. A field $E$ does work on an electron at the rate $\mp eEv$. The pocket therefore gains electrons at the rate $\mp eEvD$. For the pocket $\uparrow+$ the balance is

$$\dot n_{\uparrow+}=-eEvD-w_\uparrow(n_{\uparrow+}-n_{\uparrow-})-f(n_{\uparrow+}-n_{\downarrow+})-b(n_{\uparrow+}-n_{\downarrow-}).$$

The other three follow by swapping labels.

**Student:** Four unknowns, then. You promised two currents.

**Lecturer:** The field drives the two directions oppositely, and the rates do not change when all velocities are reversed. So if the line starts in equilibrium, the sums $n_{\sigma+}+n_{\sigma-}$ stay zero. What remains is $m_\sigma=n_{\sigma+}-n_{\sigma-}$. Subtract the balance of $\uparrow-$ from that of $\uparrow+$:

$$\dot m_\uparrow=-2eEvD-2w_\uparrow m_\uparrow-f(m_\uparrow-m_\downarrow)-b(m_\uparrow+m_\downarrow).$$

The current density of a channel is $j_\sigma=-ev\,m_\sigma$. In the steady state, multiplying by $-ev$ gives

$$2e^2v^2D\,E=(2w_\uparrow+f+b)\,j_\uparrow-(f-b)\,j_\downarrow .$$

With $\kappa=1/(2e^2v^2D)$ this and its partner for $\downarrow$ become

$$E=r_\uparrow j_\uparrow+r_{\uparrow\downarrow}(j_\uparrow-j_\downarrow),\qquad E=r_\downarrow j_\downarrow+r_{\uparrow\downarrow}(j_\downarrow-j_\uparrow),\tag{1}$$

$$r_\sigma=2\kappa(w_\sigma+b),\qquad r_{\uparrow\downarrow}=\kappa(f-b).\tag{2}$$

**Student:** A minus sign? Both $f$ and $b$ flip spins. Shouldn't the mixing be proportional to $f+b$?

**Lecturer:** Follow the current rather than the spin. A forward flip hands the electron's velocity to the other channel. A backward flip hands over the opposite velocity, which lowers the current the other channel carries. The two contributions to the transfer have opposite signs. So $r_{\uparrow\downarrow}$ measures transfer of momentum between the channels, and for $f=b$ it vanishes although spins are flipping.

**Student:** Then backward flips do nothing?

**Lecturer:** They sit in $r_\sigma$. Add the equations for $m_\uparrow$ and $m_\downarrow$: the rate $f$ cancels, while $b$ leaves $-2b(m_\uparrow+m_\downarrow)$. Backward flips relax the total current directly; forward flips do not.

## Solving the pair

**Lecturer:** Equations (1) are a two-by-two system. Its determinant is

$$(r_\uparrow+r_{\uparrow\downarrow})(r_\downarrow+r_{\uparrow\downarrow})-r_{\uparrow\downarrow}^2=r_\uparrow r_\downarrow+r_{\uparrow\downarrow}(r_\uparrow+r_\downarrow).$$

Cramer's rule gives $j_\uparrow$ as $E(r_\downarrow+2r_{\uparrow\downarrow})$ over that determinant, and $j_\downarrow$ as $E(r_\uparrow+2r_{\uparrow\downarrow})$ over it. With $\rho=E/(j_\uparrow+j_\downarrow)$,

$$\boxed{\rho=\frac{r_\uparrow r_\downarrow+r_{\uparrow\downarrow}(r_\uparrow+r_\downarrow)}{r_\uparrow+r_\downarrow+4r_{\uparrow\downarrow}}}\tag{3}$$

and the share of the current in the $\uparrow$ channel is

$$x_\uparrow=\frac{r_\downarrow+2r_{\uparrow\downarrow}}{r_\uparrow+r_\downarrow+4r_{\uparrow\downarrow}}.\tag{4}$$

Inserting (2) gives the closed form of the four-pocket model:

$$\rho=\kappa\,\frac{2w_\uparrow w_\downarrow+(f+b)(w_\uparrow+w_\downarrow)+2fb}{w_\uparrow+w_\downarrow+2f}.\tag{5}$$

**Student:** Here is what bothers me. You just said forward flips leave the total current alone. So set $b=0$ and raise $f$. Why should the resistivity change at all?

**Lecturer:** Differentiate (3) at fixed $r_\uparrow$ and $r_\downarrow$:

$$\frac{\partial\rho}{\partial r_{\uparrow\downarrow}}=\frac{(r_\uparrow-r_\downarrow)^2}{(r_\uparrow+r_\downarrow+4r_{\uparrow\downarrow})^2}.$$

For unequal channels this is positive. Forward flips do not destroy current, but they redistribute it. By (4), $x_\uparrow$ moves towards $1/2$ as $r_{\uparrow\downarrow}$ grows, so more of the current has to run in the channel with the larger resistivity. For equal channels there is nothing to redistribute, and the derivative is zero.

**Student:** And at the far end?

**Lecturer:** For $r_{\uparrow\downarrow}\to\infty$ the currents are equal and $\rho\to(r_\uparrow+r_\downarrow)/4$. For $r_{\uparrow\downarrow}=0$ the channels are resistors in parallel, $\rho=r_\uparrow r_\downarrow/(r_\uparrow+r_\downarrow)$.

## Two impurities

**Student:** Now put in two sorts of impurity, A and B. Scattering rates add. So resistivities add, don't they?

**Lecturer:** The rates add if the impurities scatter independently, and I take that as a premise. Then $r_\uparrow$ and $r_\downarrow$ each add. But $\rho$ is not a linear function of them. Set $f=b=0$ and define the asymmetry $a=r_\downarrow/r_\uparrow$ of each impurity. From the parallel formula, an impurity with resistivity $\rho_A$ on its own has

$$r_{\uparrow A}=\frac{1+a_A}{a_A}\,\rho_A,\qquad r_{\downarrow A}=(1+a_A)\,\rho_A,$$

and likewise for B. Write $s_A=r_{\uparrow A}+r_{\downarrow A}=(1+a_A)^2\rho_A/a_A$, and $s_B$ in the same way. Putting the three parallel formulas over a common denominator gives

$$\Delta=\rho_{AB}-\rho_A-\rho_B=\frac{(r_{\uparrow A}r_{\downarrow B}-r_{\uparrow B}r_{\downarrow A})^2}{s_A\,s_B\,(s_A+s_B)}.$$

The bracket in the numerator equals

$$\rho_A\rho_B\,(1+a_A)(1+a_B)\,\frac{a_B-a_A}{a_Aa_B}.$$

Insert it together with $s_A$ and $s_B$, and cancel:

$$\boxed{\Delta=\frac{(a_A-a_B)^2\,\rho_A\rho_B}{(1+a_A)^2a_B\,\rho_A+(1+a_B)^2a_A\,\rho_B}}\tag{6}$$

**Student:** That is a square over a positive number, so the deviation from Matthiessen's rule is never negative. Is there a reason, or did the algebra just come out that way?

**Lecturer:** There is a reason. Multiply equations (1) by $j_\uparrow$ and $j_\downarrow$ and add them. The heat per volume, divided by the square of the total current density, is

$$q(x)=r_\uparrow x^2+r_\downarrow(1-x)^2+r_{\uparrow\downarrow}(2x-1)^2,$$

where $x$ is the share in the $\uparrow$ channel. For $r_\sigma>0$ and $r_{\uparrow\downarrow}\ge0$ this has its minimum at the share (4), and the minimum value is $\rho$. Without mixing, $q_{AB}=q_A+q_B$. The minimum of a sum cannot lie below the sum of the separate minima, so $\Delta\ge0$. Equality requires both minima at the same share $x=a/(1+a)$, which means $a_A=a_B$.

## Numbers

**Student:** Fine. Show me that the effect is not a hair's breadth.

**Lecturer:** Let the line be modelled on nickel, with cobalt as impurity A and rhodium as impurity B, at 4 K. The parameters are assumed, so the results belong to the model and not to the alloy. I assume $v=$ 200 km/s and $D=$ 10 states per eV and nm³ in each pocket. The assumed backscattering rates, in ps⁻¹, are:

| impurity | $w_\uparrow$ | $w_\downarrow$ | $a=w_\downarrow/w_\uparrow$ |
|---|---|---|---|
| A | 0.1 | 1.2 | 12.0 |
| B | 0.4 | 0.1 | 0.250 |

For the cold line I also assume $f=b=0$. Equation (2) then gives these channel resistivities, in nΩ m:

| line | $r_\uparrow$ | $r_\downarrow$ | $\rho$ | $x_\uparrow$ |
|---|---|---|---|---|
| A alone | 1.56 | 18.7 | 1.44 | 0.923 |
| B alone | 6.24 | 1.56 | 1.25 | 0.200 |
| A and B | 7.80 | 20.3 | 5.63 | 0.722 |

**Student:** The separate resistivities sum to 2.69 nΩ m, and the line with both has more than twice that!

**Lecturer:** The difference is 2.95 nΩ m. Equation (6), fed with $\rho_A$, $\rho_B$ and the two asymmetries, gives 2.95 nΩ m. The last column shows the cause. With A alone most of the current runs in the $\uparrow$ channel, and with B alone most of it runs in the $\downarrow$ channel. Each impurity blocks the channel that the other leaves open.

**Student:** Now turn on the mixing. You claimed it raises the resistivity. Does it make the deviation worse too?

**Lecturer:** Calculate before you guess. Assume a forward flip rate $f=$ 0.5 ps⁻¹ in each of the three lines, with $b=0$. Then $r_{\uparrow\downarrow}=$ 3.90 nΩ m. On its own this process gives no resistivity: by (5), $\rho=0$ when $w_\uparrow=w_\downarrow=b=0$ and $f>0$. So no host contribution has to be subtracted. In nΩ m:

| mixing | $\rho_A$ | $\rho_B$ | $\rho_{AB}$ | $\rho_{AB}-\rho_A-\rho_B$ |
|---|---|---|---|---|
| none | 1.44 | 1.25 | 5.63 | 2.95 |
| assumed $f$ | 3.02 | 1.72 | 6.13 | 1.39 |
| $f\to\infty$ | 5.07 | 1.95 | 7.02 | zero |

**Student:** All three resistivities go up, and the deviation goes down.

**Lecturer:** In the last row it is gone, and you can see why. The limit $(r_\uparrow+r_\downarrow)/4$ is linear in the channel resistivities, and those add. Strong forward mixing restores Matthiessen's rule because it fixes the shares at one half, whatever the impurities would prefer.

**Student:** One more test of your minus sign. Keep the total flip rate $f+b$, but split it equally between forward and backward.

**Lecturer:** Then $r_{\uparrow\downarrow}=0$, and both $r_\sigma$ rise by $2\kappa b$. The line with A and B has $\rho=$ 7.89 nΩ m, against 6.13 nΩ m when all flips are forward. The total flip rate is the same and the resistivity is larger. The flip rate alone therefore does not determine $\rho$; one also has to know where the momentum goes.

## How general is it?

**Student:** You made all four pockets alike. Isn't that where the neat formula comes from? In a ferromagnet the two spins need not have the same velocity or density of states.

**Lecturer:** Let us drop that premise. Give spin $\sigma$ the values $v_\sigma$ and $D_\sigma$, and set $c_\sigma=v_\sigma D_\sigma$. Describe each pocket by its level shift $\mu_{\sigma\pm}=n_{\sigma\pm}/D_\sigma$. Let the flow between two pockets be a coefficient times the difference of their shifts, so that it stops in equilibrium. The coefficients are $G_\sigma$ for backscattering, $F$ for forward flips and $B$ for backward flips. With $\mu_{\sigma\pm}=\pm u_\sigma$, the steady balance of $\uparrow+$ is

$$-eE\,c_\uparrow=2G_\uparrow u_\uparrow+F(u_\uparrow-u_\downarrow)+B(u_\uparrow+u_\downarrow),\qquad j_\sigma=-2e\,c_\sigma u_\sigma .$$

Eliminate $u_\sigma$, and equations (1) return with

$$r_{\uparrow\downarrow}=\frac{F-B}{2e^2c_\uparrow c_\downarrow},\qquad r_\sigma=\frac{2G_\sigma+F+B}{2e^2c_\sigma^2}-r_{\uparrow\downarrow}.\tag{7}$$

**Student:** So formula (3) survives, but the meaning of $r_\sigma$ has shifted.

**Lecturer:** Yes. For $c_\uparrow=c_\downarrow$ the forward coefficient $F$ cancels out of $r_\sigma$, as in (2). For $c_\uparrow\ne c_\downarrow$ it does not cancel, so raising $F$ changes all three resistivities. The limit in the last row of the table was taken at fixed $r_\sigma$, and it belongs to the case of equal $c_\sigma$.

**Student:** Then what does the general statement need, if not equal pockets?

**Lecturer:** It needs equations (1): one field that drives both channels, one current variable per channel, and a linear exchange with the same coefficient in both equations. Any system that obeys them has the resistivity (3), because no other property entered its solution. The four pockets meet these conditions because each spin has a single odd combination, $n_{\sigma+}-n_{\sigma-}$, and because the flow between two pockets has one coefficient for both directions. Equation (6) needs two premises more: $r_{\uparrow\downarrow}=0$, and channel resistivities that add.

**Student:** So my three fit parameters are three sums of rates.

**Lecturer:** In the model with equal pockets, they are $2\kappa(w_\uparrow+b)$, $2\kappa(w_\downarrow+b)$ and $\kappa(f-b)$. Four rates go in and three combinations come out, so a measured $\rho$ cannot give you the rates one by one.